# Compositional pulling in coherent alloy films: test program

```python
"""Compositional pulling in a coherent alloy film A(1-x)B(x).

Result under test: misfit adds w' = K' e^2 - 2 K e (1+e) h to the potential
for exchanging A by B, and so shifts the composition set by a reservoir.
x: B fraction; s: substrate in-plane lattice parameter; a(x), c(x): relaxed
film parameters; e = (s-a)/a; h = a'/a; V: volume per cation site;
M: biaxial modulus; K = V*M; w = K e^2: strain energy per site;
W: regular-solution interaction; kT: thermal energy; prime: d/dx.
Energies in eV, lengths in angstrom, input stiffnesses in GPa.
Nitride parameters are rough typical values for GaN (A) and InN (B).
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp

GPA = 1e9 * 1e-30 / constants.e
TEMPERATURE = 1000.0
KT = constants.k * TEMPERATURE / constants.e
MIXING = 0.25
NAMES = ("a", "c", "c11", "c12", "c13", "c33", "c44")
NITRIDE = (dict(zip(NAMES, (3.19, 5.19, 390., 145., 106., 398., 105.))),
           dict(zip(NAMES, (3.54, 5.70, 223., 115., 92., 224., 48.))))
# Invented pair: B is slightly larger than A but much softer.
SOFT_PAIR = (dict(zip(NAMES, (4.00, 6.5, 400., 150., 100., 400., 100.))),
             dict(zip(NAMES, (4.04, 6.5, 160., 60., 40., 160., 40.))))


def prop(name, x, pair=NITRIDE):
    return pair[0][name] + x * (pair[1][name] - pair[0][name])


def step(name, pair=NITRIDE):
    return pair[1][name] - pair[0][name]


def film_energy(x, s, pair=NITRIDE, finite=False):
    """Definition: relax all strain components not fixed by the substrate."""
    xs = np.atleast_1d(np.asarray(x, dtype=float))
    p = {name: prop(name, xs, pair) for name in NAMES}
    stiff = np.zeros((len(xs), 6, 6))
    stiff[:, 0, 0] = stiff[:, 1, 1] = p["c11"]
    stiff[:, 0, 1] = stiff[:, 1, 0] = p["c12"]
    for i in (0, 1):
        stiff[:, i, 2] = stiff[:, 2, i] = p["c13"]
    stiff[:, 2, 2] = p["c33"]
    stiff[:, 3, 3] = stiff[:, 4, 4] = p["c44"]
    stiff[:, 5, 5] = (p["c11"] - p["c12"]) / 2
    e = (s - p["a"]) / p["a"]
    if finite:
        e = e + e**2 / 2
    strain = np.zeros((len(xs), 6, 1))
    strain[:, 0, 0] = strain[:, 1, 0] = e
    load = stiff[:, 2:, :2] @ strain[:, :2]
    strain[:, 2:] = -np.linalg.solve(stiff[:, 2:, 2:], load)
    density = 0.5 * (strain.transpose(0, 2, 1) @ stiff @ strain)[:, 0, 0]
    energy = np.sqrt(3) / 4 * p["a"]**2 * p["c"] * density * GPA
    return energy if np.ndim(x) else float(energy[0])


def stiffness(x, pair=NITRIDE):
    """Closed forms of K and K'."""
    a, c = prop("a", x, pair), prop("c", x, pair)
    c13, c33 = prop("c13", x, pair), prop("c33", x, pair)
    volume = np.sqrt(3) / 4 * a**2 * c
    volume1 = volume * (2 * step("a", pair) / a + step("c", pair) / c)
    modulus = prop("c11", x, pair) + prop("c12", x, pair) - 2 * c13**2 / c33
    modulus1 = (step("c11", pair) + step("c12", pair)
                - 4 * c13 * step("c13", pair) / c33
                + 2 * c13**2 * step("c33", pair) / c33**2)
    return (volume * modulus * GPA,
            (volume1 * modulus + volume * modulus1) * GPA)


def misfit(x, s, pair=NITRIDE):
    a = prop("a", x, pair)
    return (s - a) / a, step("a", pair) / a


def slope_parts(x, s, pair=NITRIDE):
    k, k1 = stiffness(x, pair)
    e, h = misfit(x, s, pair)
    return -2 * k * e * (1 + e) * h, k1 * e**2


def slope(x, s, pair=NITRIDE):
    return sum(slope_parts(x, s, pair))


def curvature(x, s):
    k, k1 = stiffness(x)
    k2 = (stiffness(x + 1e-4)[1] - stiffness(x - 1e-4)[1]) / 2e-4
    e, h = misfit(x, s)
    return (k2 * e**2 - 4 * k1 * e * (1 + e) * h
            + 2 * k * (1 + e)**2 * h**2 + 4 * k * e * (1 + e) * h**2)


def cross(x, s):
    k, k1 = stiffness(x)
    e, h = misfit(x, s)
    return 2 * k / prop("a", x) * (e * k1 / k - (1 + 2 * e) * h)


def chemical(x, mixing=MIXING):
    return KT * np.log(x / (1 - x)) + mixing * (1 - 2 * x)


def composition(exchange, elastic, mixing=MIXING):
    """Root of the equilibrium condition, with a check that it is unique."""
    def residual(x):
        return chemical(x, mixing) + elastic(x) - exchange
    grid = np.linspace(1e-5, 1 - 1e-5, 2001)
    signs = np.sign(residual(grid))
    assert np.count_nonzero(np.diff(signs)) == 1
    return brentq(residual, grid[0], grid[-1], xtol=1e-13)


def lattice_gas(exchange, s, mixing=MIXING, pair=NITRIDE, sites=4000):
    """Mean composition from a sum over every possible number of B atoms."""
    n = np.arange(sites + 1)
    x = n / sites
    energy = mixing * x * (1 - x)
    if s is not None:
        energy = energy + film_energy(x, s, pair)
    logs = (gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)
            + (n * exchange - sites * energy) / KT)
    return float(np.sum(x * np.exp(logs - logsumexp(logs))))


def mu_b(x, s):
    e, _ = misfit(x, s)
    return (KT * np.log(x) + MIXING * (1 - x)**2
            + stiffness(x)[0] * e**2 + (1 - x) * slope(x, s))


def total_free_energy(n_a, n_b, s):
    n = n_a + n_b
    x = n_b / n
    count = gammaln(n + 1) - gammaln(n_a + 1) - gammaln(n_b + 1)
    return n * (film_energy(x, s) + MIXING * x * (1 - x)) - KT * count


S_GAN = NITRIDE[0]["a"]
X_GAN = 0.15
S_TEMPLATE = prop("a", 0.05)

# Biaxial modulus and exchange derivative against full strain relaxation.
grid = np.linspace(0.02, 0.98, 49)
for s in (S_GAN, S_TEMPLATE, prop("a", 0.6)):
    e, h = misfit(grid, s)
    assert np.allclose(film_energy(grid, s), stiffness(grid)[0] * e**2,
                       rtol=1e-9, atol=1e-12)
    d = 1e-4
    numeric = (film_energy(grid + d, s) - film_energy(grid - d, s)) / (2 * d)
    assert np.allclose(numeric, slope(grid, s), rtol=1e-5, atol=1e-6)
    numeric2 = (film_energy(grid + 1e-3, s) - 2 * film_energy(grid, s)
                + film_energy(grid - 1e-3, s)) / 1e-6
    assert np.allclose(numeric2, curvature(grid, s), atol=1e-4)

# Mixed derivative, and its sign over the whole composition range.
for s in (S_GAN, prop("a", 0.10)):
    d = 1e-3
    numeric = (film_energy(grid + d, s + d) - film_energy(grid - d, s + d)
               - film_energy(grid + d, s - d)
               + film_energy(grid - d, s - d)) / (4 * d**2)
    assert np.allclose(numeric, cross(grid, s), atol=1e-4)
    assert np.all(numeric < 0)

# Potentials from actually adding or exchanging one atom in a large film.
n_b, n_a = 150000, 850000
start = total_free_energy(n_a, n_b, S_GAN)
added = total_free_energy(n_a, n_b + 1, S_GAN) - start
swapped = total_free_energy(n_a - 1, n_b + 1, S_GAN) - start
reservoir = chemical(X_GAN) + slope(X_GAN, S_GAN)
assert abs(added - mu_b(X_GAN, S_GAN)) < 2e-5
assert abs(swapped - reservoir) < 2e-5

# Equilibrium compositions against the explicit sum over B counts.
rows = []
for x_template in (0.0, 0.05, 0.10):
    s = prop("a", x_template)
    x = composition(reservoir, lambda y: slope(y, s))
    x_sum = lattice_gas(reservoir, s)
    assert abs(x - x_sum) < 5e-4
    rows.append((x_template, s, x, x_sum, misfit(x, s)[0], slope(x, s)))
x_free = composition(reservoir, lambda y: 0 * y)
assert abs(x_free - lattice_gas(reservoir, None)) < 5e-4
assert film_energy(X_GAN, S_GAN) < film_energy(x_free, S_GAN)

# Substrate response.
chem2 = KT / (X_GAN * (1 - X_GAN)) - 2 * MIXING
elastic2 = curvature(X_GAN, S_GAN)
assert chem2 + elastic2 > 0
response = -cross(X_GAN, S_GAN) / (chem2 + elastic2)
response_sum = (lattice_gas(reservoir, S_GAN + 0.002)
                - lattice_gas(reservoir, S_GAN - 0.002)) / 0.004
assert abs(response / response_sum - 1) < 0.01

# Direction of pulling on a substrate matched to x = 0.30, ideal mixing.
s_match = prop("a", 0.30)
pulled = {}
for x0 in (0.10, 0.30, 0.60):
    pulled[x0] = lattice_gas(chemical(x0, 0.0), s_match, mixing=0.0)
assert 0.10 < pulled[0.10] < 0.30
assert abs(pulled[0.30] - 0.30) < 1e-3
assert 0.30 < pulled[0.60] < 0.60

# Exception: B increases the strain but lowers the strain energy.
s_soft = 3.80
soft_e0 = misfit(0.0, s_soft, SOFT_PAIR)[0]
soft_e1 = misfit(1.0, s_soft, SOFT_PAIR)[0]
soft_slope = slope(0.5, s_soft, SOFT_PAIR)
soft_x = lattice_gas(0.0, s_soft, mixing=0.0, pair=SOFT_PAIR)
assert abs(soft_e1) > abs(soft_e0) and soft_slope < 0 and soft_x > 0.5

# Limited indium supply: gallium stays, a given share of indium desorbs on GaN.
ratio = X_GAN / (1 - X_GAN)
supply = []
for lost in (0.1, 0.5, 0.9):
    arriving = ratio / (1 - lost)

    def balance(x):
        rise = (mu_b(x, S_TEMPLATE) - mu_b(X_GAN, S_GAN)) / KT
        return x / (1 - x) + arriving * lost * np.exp(rise) - arriving
    supply.append((lost, brentq(balance, 0.05, 0.5)))
assert X_GAN < supply[0][1] < supply[1][1] < supply[2][1]


def shift(elastic, mixing=MIXING):
    """Template minus GaN composition, with x on GaN held at its set value."""
    level = chemical(X_GAN, mixing) + elastic(X_GAN, S_GAN)
    return composition(level, lambda y: elastic(y, S_TEMPLATE),
                       mixing) - X_GAN


def finite_slope(x, s):
    d = 1e-4
    return (film_energy(x + d, s, finite=True)
            - film_energy(x - d, s, finite=True)) / (2 * d)


base_shift = shift(slope)
soft_shift = shift(lambda x, s: 0.8 * slope(x, s))
finite_shift = shift(finite_slope)
low_mix, high_mix = shift(slope, 0.20), shift(slope, 0.30)

# Rough sizes: edge dislocation (Poisson ratio 0.2, core factor 4), and
# difference of thermal expansion 2e-6 per K over 700 K.
e_gan, h_gan = misfit(X_GAN, S_GAN)
POISSON, CORE = 0.2, 4.0
factor = 8 * np.pi * (1 + POISSON) * abs(e_gan)
critical = S_GAN * brentq(lambda u: factor * u - np.log(CORE * u), 1, 1000)
EXPANSION, HEATING = 2e-6, 700.0
thermal = EXPANSION * HEATING / (step("a") / S_GAN)

k, k1 = stiffness(X_GAN)
volume = np.sqrt(3) / 4 * prop("a", X_GAN)**2 * prop("c", X_GAN)
part_misfit, part_modulus = slope_parts(X_GAN, S_GAN)
print("Rough inputs: a, c (angstrom); C11 C12 C13 C33 C44 (GPa)")
for label, data in zip(("GaN", "InN"), NITRIDE):
    print(f"  {label}:", *(f"{data[name]:g}" for name in NAMES))
print(f"temperature = {TEMPERATURE:.0f} K, kT = {KT:.5f} eV")
print(f"mixing interaction W = {MIXING:.2f} eV per site")
print(f"Film on GaN, set composition x = {X_GAN:.2f}")
print(f"  relaxed film a = {prop('a', X_GAN):.4f} angstrom")
print(f"  volume per cation site V = {volume:.3f} angstrom^3")
print(f"  biaxial modulus M = {k / volume / GPA:.1f} GPa")
print(f"  K = {k:.3f} eV, K' = {k1:.3f} eV")
print(f"  strain e = {e_gan:.5f}, h = {h_gan:.5f}")
print(f"  strain energy w = {k * e_gan**2:.5f} eV per site")
print(f"  misfit part of w' = {part_misfit:.4f} eV")
print(f"  modulus part of w' = {part_modulus:.4f} eV")
print(f"  total w' = {slope(X_GAN, S_GAN):.4f} eV")
print(f"  factor exp(-w'/kT) = {np.exp(-slope(X_GAN, S_GAN) / KT):.4f}")
print(f"  exchange potential D = {reservoir:.4f} eV")
print(f"  one-atom exchange in large film = {swapped:.4f} eV")
print(f"  strain-free x at same D = {x_free:.4f}")
print(f"  chemical curvature = {chem2:.4f} eV")
print(f"  elastic curvature w'' = {elastic2:.4f} eV")
print(f"  mixed derivative w_xs = {cross(X_GAN, S_GAN):.4f} eV/angstrom")
print(f"  dx/ds formula = {response:.4f} per angstrom")
print(f"  dx/ds from sums = {response_sum:.4f} per angstrom")
print("Same D: template x, s (angstrom), film x, sum x, e, w' (eV)")
for row in rows:
    print("  {:.2f} {:.4f} {:.4f} {:.4f} {:.5f} {:.4f}".format(*row))
print("Substrate matched to x=0.30, W=0: strain-free x -> film x")
for x0, x in pulled.items():
    print(f"  {x0:.2f} -> {x:.4f}")
print(f"Soft larger B (invented pair), s = {s_soft:.2f} angstrom")
print(f"  strain at x=0: {soft_e0:.4f}; at x=1: {soft_e1:.4f}")
print(f"  w' at x=0.5: {soft_slope:.4f} eV; x: 0.5 -> {soft_x:.4f}")
print("Limited supply: In share lost on GaN -> x on 5% template")
for lost, x in supply:
    print(f"  {lost:.1f} -> {x:.4f}")
print("Rise of x from GaN to 5% template, x on GaN held fixed")
print(f"  model: {base_shift:.4f}")
print(f"  elastic energy cut by 20%: {soft_shift:.4f}")
print(f"  finite-strain measure: {finite_shift:.4f}")
print(f"  W = 0.20 eV: {low_mix:.4f}; W = 0.30 eV: {high_mix:.4f}")
print(f"rough critical thickness on GaN = {critical / 10:.2f} nm")
print(f"  with Poisson ratio {POISSON:.1f}, core factor {CORE:.0f}")
print(f"thermal change of misfit = {100 * thermal:.2f} percent")
print(f"  from {EXPANSION:.0e} per K over {HEATING:.0f} K")
print("checks complete")
```

Printed output:

```
Rough inputs: a, c (angstrom); C11 C12 C13 C33 C44 (GPa)
  GaN: 3.19 5.19 390 145 106 398 105
  InN: 3.54 5.7 223 115 92 224 48
temperature = 1000 K, kT = 0.08617 eV
mixing interaction W = 0.25 eV per site
Film on GaN, set composition x = 0.15
  relaxed film a = 3.2425 angstrom
  volume per cation site V = 23.976 angstrom^3
  biaxial modulus M = 447.4 GPa
  K = 66.952 eV, K' = -10.267 eV
  strain e = -0.01619, h = 0.10794
  strain energy w = 0.01755 eV per site
  misfit part of w' = 0.2302 eV
  modulus part of w' = -0.0027 eV
  total w' = 0.2275 eV
  factor exp(-w'/kT) = 0.0713
  exchange potential D = 0.2531 eV
  one-atom exchange in large film = 0.2531 eV
  strain-free x at same D = 0.9970
  chemical curvature = 0.1759 eV
  elastic curvature w'' = 1.3853 eV
  mixed derivative w_xs = -4.2107 eV/angstrom
  dx/ds formula = 2.6972 per angstrom
  dx/ds from sums = 2.6974 per angstrom
Same D: template x, s (angstrom), film x, sum x, e, w' (eV)
  0.00 3.1900 0.1500 0.1500 -0.01619 0.2275
  0.05 3.2075 0.1996 0.1996 -0.01606 0.2225
  0.10 3.2250 0.2533 0.2533 -0.01636 0.2229
Substrate matched to x=0.30, W=0: strain-free x -> film x
  0.10 -> 0.2407
  0.30 -> 0.3000
  0.60 -> 0.3597
Soft larger B (invented pair), s = 3.80 angstrom
  strain at x=0: -0.0500; at x=1: -0.0594
  w' at x=0.5: -0.1469 eV; x: 0.5 -> 0.9299
Limited supply: In share lost on GaN -> x on 5% template
  0.1 -> 0.1573
  0.5 -> 0.1847
  0.9 -> 0.2059
Rise of x from GaN to 5% template, x on GaN held fixed
  model: 0.0496
  elastic energy cut by 20%: 0.0487
  finite-strain measure: 0.0495
  W = 0.20 eV: 0.0463; W = 0.30 eV: 0.0535
rough critical thickness on GaN = 2.15 nm
  with Poisson ratio 0.2, core factor 4
thermal change of misfit = 1.28 percent
  from 2e-06 per K over 700 K
checks complete
```
